# Separating skew and scattering-independent spin Hall resistivity by impurity concentration: test program

```python
"""
Result under test: for one dilute impurity species and small spin Hall angle,
    rho_SH = a*rho + b*rho**2,
a = skew angle, b = scattering-independent spin Hall conductivity.
Model: two-dimensional electrons, two conserved spins s = +1, -1, mass 1,
Berry curvature s*CURV, Fermi wave number KF, total density DENSITY.
Angular scattering rate from an initial to a final direction (angle t):
    n_imp*(W0 + W1*cos t + s*WA*sin t) + background, averaged over t.
Conductivity is particle flux per force, equal to the charge conductivity.
Hartree atomic units: conductivity e^2/hbar, sheet resistivity hbar/e^2.
Products of skew scattering and side jump are neglected in the model.
"""
import numpy as np
from scipy import constants as const

KF, CURV = 0.5, 2.0
W0, W1, WA = 5.0, 2.0, 0.08
DENSITY = KF**2 / (2 * np.pi)
STATES_PER_SPIN = 1 / (2 * np.pi)
IMPURITIES = np.array([2, 4, 6, 8, 10]) * 1e-4
NOISE = 5e-6
BACKGROUND = 4e-4


def quarter_turn(vectors):
    """Unit normal crossed with each in-plane vector."""
    return np.stack([-vectors[..., 1], vectors[..., 0]], axis=-1)


def channel(s, n_imp, background=0.0, curvature=CURV, skew=WA, size=48):
    """Solve the linear Boltzmann equation on the Fermi circle.
    Return conductivity parts: band flux, collision shifts, intrinsic."""
    phi = 2 * np.pi * np.arange(size) / size
    k = KF * np.stack([np.cos(phi), np.sin(phi)], axis=1)
    turn = phi[:, None] - phi[None, :]       # final minus initial angle
    even = n_imp * (W0 + W1 * np.cos(turn)) + background
    rate = even + s * n_imp * skew * np.sin(turn)
    collision = rate / size - np.diag(rate.mean(axis=0))
    mean_kick = even.T @ k / size - even.mean(axis=0)[:, None] * k
    shift_velocity = s * curvature * quarter_turn(mean_kick)
    response = -np.linalg.pinv(collision) @ (k - shift_velocity)
    band = STATES_PER_SPIN * k.T @ response / size
    shifts = STATES_PER_SPIN * shift_velocity.T @ response / size
    intrinsic = s * curvature * DENSITY / 2 * np.array([[0., -1.], [1., 0.]])
    return band, shifts, intrinsic


def resistivities(n_imp, background=0.0):
    """Unit total flux along x, no transverse flux of either spin."""
    force = [np.linalg.solve(sum(channel(s, n_imp, background)),
                             np.array([0.5, 0.0])) for s in (1, -1)]
    assert abs(force[0][0] - force[1][0]) < 1e-10
    return force[0][0], -(force[0][1] - force[1][1]) / 2


a_model = WA / (2 * W0 - W1)
b_model = -CURV * DENSITY

# Skew scattering alone: angle independent of impurity density.
for n_imp in IMPURITIES:
    sigma = sum(channel(1, n_imp, curvature=0.0))
    assert abs(sigma[1, 0] / sigma[0, 0] - a_model) < 1e-10
    drude = DENSITY / 2 / (n_imp * (W0 - W1 / 2))
    assert abs(sigma[0, 0] * (1 + a_model**2) / drude - 1) < 1e-9

# Curvature alone: three contributions, each independent of impurity density.
for n_imp in IMPURITIES:
    up = channel(1, n_imp, skew=0.0)
    down = channel(-1, n_imp, skew=0.0)
    parts = [(u - d)[1, 0] for u, d in zip(up, down)]
    assert np.allclose(parts, [b_model, b_model, -b_model], atol=1e-9)
    assert abs(sum(parts) - b_model) < 1e-9

# Side-jump source from collisions on field-shifted energy shells.
angle0, temperature, field = 0.7, 0.02, 1e-5
angles = 2 * np.pi * np.arange(200) / 200
n_test = IMPURITIES[-1]


def fermi(energy):
    return 1 / (1 + np.exp((energy - KF**2 / 2) / temperature))


def equilibrium_gain(force_x):
    c = force_x * CURV
    k_new = -c * np.sin(angles) + np.sqrt(
        (c * np.sin(angles))**2 + KF**2 + 2 * c * KF * np.sin(angle0))
    weight = n_test * (W0 + W1 * np.cos(angles - angle0))
    return np.mean(weight * (fermi(k_new**2 / 2) - fermi(KF**2 / 2)))


source_numeric = (equilibrium_gain(field) - equilibrium_gain(-field)) / (2 * field)
shift_speed_x = CURV * KF * np.sin(angle0) * n_test * (W0 - W1 / 2)
source_formula = -shift_speed_x / (4 * temperature)
assert abs(source_numeric / source_formula - 1) < 1e-4

# Complete model against the two-term law. Neglected second-order terms
# are of relative size 1e-4, which sets the tolerance.
clean = np.array([resistivities(n_imp) for n_imp in IMPURITIES])
rho_clean, hall_clean = clean.T
law = a_model * rho_clean + b_model * rho_clean**2
law_error = np.max(np.abs(hall_clean - law) / (a_model * rho_clean))
assert law_error < 1e-3

# Synthetic data table, rounded so that a reader can repeat the fit.
rng = np.random.default_rng(7)
rho = np.round(rho_clean, 5)
hall = np.round(hall_clean + NOISE * rng.standard_normal(len(rho)), 7)

S2, S3, S4 = [np.sum(rho**p) for p in (2, 3, 4)]
T1, T2 = np.sum(rho * hall), np.sum(rho**2 * hall)
D = S2 * S4 - S3**2
a_fit = (S4 * T1 - S3 * T2) / D
b_fit = (S2 * T2 - S3 * T1) / D
a_err, b_err = NOISE * np.sqrt(S4 / D), NOISE * np.sqrt(S2 / D)
covariance = -NOISE**2 * S3 / D
correlation = covariance / (a_err * b_err)
fitted = a_fit * rho + b_fit * rho**2
chi2 = np.sum(((hall - fitted) / NOISE)**2)

# The same fit as a weighted straight line, by a library routine.
b_line, a_line = np.polyfit(rho, hall / rho, 1, w=rho / NOISE)
assert abs(a_line / a_fit - 1) < 1e-7 and abs(b_line / b_fit - 1) < 1e-7
assert abs(a_fit - a_model) < 4 * a_err
assert abs(b_fit - b_model) < 4 * b_err
assert chi2 < 16.3                         # 0.1 percent level, 3 freedoms

a_only = T1 / S2
chi2_linear = np.sum(((hall - a_only * rho) / NOISE)**2)
assert chi2_linear > 100

# Sign change and error formulas against repeated synthetic noise.
rho_zero = -a_fit / b_fit
zero_err = rho_zero * np.sqrt((a_err / a_fit)**2 + (b_err / b_fit)**2
                              - 2 * covariance / (a_fit * b_fit))
trials = fitted[:, None] + NOISE * rng.standard_normal((len(rho), 20000))
b_trials, a_trials = np.polyfit(rho, trials / rho[:, None], 1, w=rho / NOISE)
assert abs(np.std(a_trials) / a_err - 1) < 0.03
assert abs(np.std(b_trials) / b_err - 1) < 0.03
assert abs(np.corrcoef(a_trials, b_trials)[0, 1] - correlation) < 0.01
assert abs(np.std(-a_trials / b_trials) / zero_err - 1) < 0.05

# Constant extra bulk scattering without skewness, noise-free. Its side jump
# follows the same rule as that of the impurities; the repaired fit needs this.
mixed = np.array([resistivities(n, BACKGROUND) for n in IMPURITIES])
rho_mix, hall_mix = mixed.T
rho_background = BACKGROUND / DENSITY
naive = np.linalg.lstsq(np.column_stack([rho_mix, rho_mix**2]),
                        hall_mix, rcond=None)[0]
repaired = np.linalg.lstsq(
    np.column_stack([rho_mix - rho_background, rho_mix**2]),
    hall_mix, rcond=None)[0]
assert abs(naive[0] / a_model - 1) > 0.1
assert np.allclose(repaired, [a_model, b_model], rtol=0.01)

ohm = const.hbar / const.e**2
print("Atomic units unless a unit is given")
print(f"Fermi wave number = {KF} 1/bohr; curvature = {CURV} bohr^2")
print(f"rates w0, w1, w_a = {W0}, {W1}, {WA} a.u.")
print(f"electron density n = {DENSITY:.6f} bohr^-2")
print(f"smallest E_F*tau = {KF**2/2/(n_test*(W0-W1/2)):.2f}")
print(f"model a = {a_model:.5f}; model b = {b_model:.5f} e^2/hbar")
print(f"intrinsic part of b = {parts[2]:.5f} e^2/hbar")
print(f"shift-velocity part of b = {parts[1]:.5f} e^2/hbar")
print(f"shifted-distribution part of b = {parts[0]:.5f} e^2/hbar")
print(f"side-jump source, numeric/formula = {source_numeric/source_formula:.7f}")
print(f"largest law error / (a rho) = {law_error:.2e}")
print(f"error u of each rho_SH = {NOISE:.1e} hbar/e^2")
print("Data: n_imp (bohr^-2), rho, rho_SH (hbar/e^2), ratio")
for n_imp, r, h in zip(IMPURITIES, rho, hall):
    print(f"  {n_imp:.1e}  {r:.5f}  {h:.7f}  {h/r:.6f}")
print(f"S2 = {S2:.9e}; S3 = {S3:.9e}")
print(f"S4 = {S4:.9e}; D = {D:.7e}")
print(f"T1 = {T1:.9e}; T2 = {T2:.9e}")
print(f"fit a = {a_fit:.6f} +/- {a_err:.6f}")
print(f"fit b = {b_fit:.5f} +/- {b_err:.5f} e^2/hbar")
print(f"fit b = {b_fit/ohm:.4e} +/- {b_err/ohm:.1e} S")
print(f"covariance = {covariance:.4e}; correlation = {correlation:.4f}")
print(f"chi2, two terms = {chi2:.3f} (3 degrees of freedom)")
print(f"linear-only a = {a_only:.6f}; chi2 = {chi2_linear:.1f} (4 d.o.f.)")
print("Fit parts: rho, a rho, b rho^2, sum (hbar/e^2)")
for r, total in zip(rho, fitted):
    print(f"  {r:.5f}  {a_fit*r:.7f}  {b_fit*r*r:.7f}  {total:.7f}")
print(f"sign change at rho = {rho_zero:.5f} +/- {zero_err:.5f} hbar/e^2")
print(f"sign change = {rho_zero*ohm:.1f} +/- {zero_err*ohm:.1f} ohm")
print(f"maximum of rho_SH at rho = {rho_zero/2:.5f} hbar/e^2")
print(f"resistivity unit hbar/e^2 = {ohm:.3f} ohm")
print(f"background rate = {BACKGROUND:.1e}; rho_b = {rho_background:.6f}")
print(f"with background, naive a = {naive[0]:.6f}, b = {naive[1]:.5f}")
print(f"with background, repaired a = {repaired[0]:.6f}, b = {repaired[1]:.5f}")
print("all good")
```

It prints:

```
Atomic units unless a unit is given
Fermi wave number = 0.5 1/bohr; curvature = 2.0 bohr^2
rates w0, w1, w_a = 5.0, 2.0, 0.08 a.u.
electron density n = 0.039789 bohr^-2
smallest E_F*tau = 31.25
model a = 0.01000; model b = -0.07958 e^2/hbar
intrinsic part of b = 0.07958 e^2/hbar
shift-velocity part of b = -0.07958 e^2/hbar
shifted-distribution part of b = -0.07958 e^2/hbar
side-jump source, numeric/formula = 1.0000000
largest law error / (a rho) = 1.48e-05
error u of each rho_SH = 5.0e-06 hbar/e^2
Data: n_imp (bohr^-2), rho, rho_SH (hbar/e^2), ratio
  2.0e-04  0.02011  0.0001689  0.008399
  4.0e-04  0.04021  0.0002749  0.006837
  6.0e-04  0.06032  0.0003123  0.005177
  8.0e-04  0.08042  0.0002851  0.003545
  1.0e-03  0.10053  0.0001988  0.001978
S2 = 2.223341590e-02; S3 = 1.828711322e-03
S4 = 1.599803048e-04; D = 2.1272355e-07
T1 = 7.620135000e-05; T2 = 5.502057601e-06
fit a = 0.010008 +/- 0.000137
fit b = -0.08001 +/- 0.00162 e^2/hbar
fit b = -1.9476e-05 +/- 3.9e-07 S
covariance = -2.1492e-07; correlation = -0.9696
chi2, two terms = 0.416 (3 degrees of freedom)
linear-only a = 0.003427; chi2 = 2450.6 (4 d.o.f.)
Fit parts: rho, a rho, b rho^2, sum (hbar/e^2)
  0.02011  0.0002013  -0.0000324  0.0001689
  0.04021  0.0004024  -0.0001294  0.0002731
  0.06032  0.0006037  -0.0002911  0.0003126
  0.08042  0.0008049  -0.0005175  0.0002874
  0.10053  0.0010062  -0.0008086  0.0001975
sign change at rho = 0.12509 +/- 0.00096 hbar/e^2
sign change = 513.9 +/- 4.0 ohm
maximum of rho_SH at rho = 0.06254 hbar/e^2
resistivity unit hbar/e^2 = 4108.236 ohm
background rate = 4.0e-04; rho_b = 0.010053
with background, naive a = 0.006934, b = -0.05919
with background, repaired a = 0.010000, b = -0.07958
all good
```
